# When constant current stalls the reversal of a perpendicular macrospin: a program that tests the result

```python
# RESULT UNDER TEST
# A perpendicular macrospin m, fixed layer along +z, is driven from
# antiparallel (AP) to parallel (P) by a constant current whose torque per
# current is proportional to sin(theta)/(1 + P2*cos(theta)), P2 = P^2.
# With u = -cos(theta) and reduced current i = I/I0,
# I0 = 2 e alpha Ms V Bk/(hbar P):
#   AP is unstable for i > 1-P2; if P2 > 1/2 the motion stalls in steady
#   precession at u_plus = (1+sqrt(1-4 P2 i))/(2 P2) for i < 1/(4 P2).
# alpha: Gilbert damping; Bk: anisotropy field; kappa = 2 K2/K1;
# h: axial field/Bk favouring P; beta: field-like/damping-like torque.
# Reduced time is gamma*Bk*t; delta = K1*V/(kB*T).
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import logsumexp


# ---------- derived formulas ----------
def cones(P2, i):
    root = np.sqrt(1 - 4 * P2 * i)
    return (1 + root) / (2 * P2), (1 - root) / (2 * P2)


def settling_rate(P2, i, alpha):
    up = cones(P2, i)[0]
    return (alpha / (1 + alpha**2) * (1 - up**2)
            * np.sqrt(1 - 4 * P2 * i) / (1 - P2 * up))


def potential(c, P2, i, delta):
    return -2 * delta * (c**2 / 2 + i / P2 * np.log(1 + P2 * c))


def barrier(P2, i, delta):
    up, um = cones(P2, i)
    return potential(-um, P2, i, delta) - potential(-up, P2, i, delta)


def escape_time(P2, i, delta, alpha, n=40000):
    """Mean reduced time from AP to theta = 90 degrees."""
    dc = 1 / n
    c = -1 + (np.arange(n) + 0.5) * dc
    w = potential(c, P2, i, delta)
    log_inner = np.logaddexp.accumulate(-w) + np.log(dc)
    total = logsumexp(w - np.log(1 - c**2) + log_inner) + np.log(dc)
    return 2 * delta * np.exp(total) * (1 + alpha**2) / alpha


# ---------- test: torque law from explicit spin channels ----------
def channel_torque_per_current(P, theta):
    p_spin = np.eye(2)
    ch, sh = np.cos(theta / 2), np.sin(theta / 2)
    m_spin = np.array([[ch, sh], [-sh, ch]])
    dos = [(1 + P) / 2, (1 - P) / 2]
    sign = [1, -1]
    charge = spin_fixed = spin_free = 0.0
    for a in range(2):
        for b in range(2):
            g = dos[a] * dos[b] * np.dot(p_spin[a], m_spin[b])**2
            charge += g
            spin_fixed += sign[a] * g
            spin_free += sign[b] * g
    # barrier spin current has these projections on p and m; its part
    # perpendicular to m is absorbed by the free layer
    transverse = (spin_fixed - spin_free * np.cos(theta)) / np.sin(theta)
    return transverse / charge


for P in (0.3, 0.6, 0.9):
    for th in (0.4, 1.5, 2.8):
        law = P * np.sin(th) / (1 + P**2 * np.cos(th))
        assert abs(channel_torque_per_current(P, th) - law) < 1e-12


# ---------- vector equation in its implicit Gilbert form ----------
def energy(m, kappa, h):
    s2 = 1 - m[2]**2
    return s2 / 2 + kappa * s2**2 / 4 - h * m[2]


def mz_rate(u, i, P2, alpha, kappa=0.0, h=0.0, beta=0.0):
    m = np.array([np.sqrt(1 - u**2), 0.0, -u])
    z = np.array([0.0, 0.0, 1.0])
    step = 1e-4
    field = np.array([(energy(m - step * e, kappa, h)
                       - energy(m + step * e, kappa, h)) / (2 * step)
                      for e in np.eye(3)])
    a = alpha * i / (1 - P2 * u)
    field = field + beta * a * z
    cross_m = np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]],
                        [-m[1], m[0], 0]])
    rhs = -cross_m @ field - a * (cross_m @ (cross_m @ z))
    return np.linalg.solve(np.eye(3) - alpha * cross_m, rhs)[2]


def needed_current(u, P2, alpha=0.05, **kw):
    r0 = mz_rate(u, 0.0, P2, alpha, **kw)
    r1 = mz_rate(u, 1.0, P2, alpha, **kw)
    return -r0 / (r1 - r0)


for P2 in (0.3, 0.6, 0.8):
    for u in (-0.7, 0.2, 0.6, 0.95):
        assert abs(needed_current(u, P2) - u * (1 - P2 * u)) < 1e-6
        k, h = 0.1, 0.05
        full = (u * (1 + k * (1 - u**2)) - h) * (1 - P2 * u)
        assert abs(needed_current(u, P2, kappa=k, h=h) - full) < 1e-6
        ratio = needed_current(u, P2, beta=0.4) / needed_current(u, P2)
        assert abs(ratio - 1 / (1 + 0.05 * 0.4)) < 1e-6


# onset and maximum of the needed current, scanned over angle
scan = np.linspace(0.3, 0.9999, 500)
for P2 in (0.4, 0.48, 0.55, 0.6, 0.8):
    need = np.array([needed_current(u, P2) for u in scan])
    interior = np.argmax(need) < len(scan) - 1
    assert interior == (P2 > 0.5)
    top = 1 / (4 * P2) if P2 > 0.5 else 1 - P2
    assert abs(need.max() - top) < 2e-4
    assert abs(need[-1] - (1 - P2)) < 2e-4
    # opposite reversal P to AP: no interior maximum
    back = np.array([-needed_current(-c, P2) for c in scan[::20]])
    assert np.all(np.diff(back) > 0)


# criterion with second-order anisotropy and axial field
def critical_P2(kappa, h):
    return (1 - 2 * kappa) / (2 - 2 * kappa - h)


for k, h in ((0.1, 0.0), (0.0, 0.05), (0.1, 0.05)):
    for shift in (-0.02, 0.02):
        P2 = critical_P2(k, h) + shift
        rise = (needed_current(0.99, P2, kappa=k, h=h)
                - needed_current(0.9999, P2, kappa=k, h=h))
        assert (rise > 0) == (shift > 0)


# source with series resistance, in units of the 90-degree resistance
def voltage_has_interior_maximum(P2, Rs):
    v = np.array([needed_current(u, P2) * (Rs + 1 / (1 - P2 * u))
                  for u in scan])
    return np.argmax(v) < len(scan) - 1


for P2 in (0.6, 0.8):
    limit = 1 / (2 * P2 - 1)
    assert voltage_has_interior_maximum(P2, 1.1 * limit)
    assert not voltage_has_interior_maximum(P2, 0.9 * limit)
    assert not voltage_has_interior_maximum(P2, 0.0)

# stability and settling rate from the vector equation
for P2, i in ((0.6, 0.408), (0.8, 0.25)):
    up, um = cones(P2, i)
    d = 1e-4
    slope_p = -(mz_rate(up + d, i, P2, 0.05)
                - mz_rate(up - d, i, P2, 0.05)) / (2 * d)
    slope_m = -(mz_rate(um + d, i, P2, 0.05)
                - mz_rate(um - d, i, P2, 0.05)) / (2 * d)
    assert abs(slope_p / -settling_rate(P2, i, 0.05) - 1) < 1e-3
    assert slope_m > 0


# ---------- test: full vector trajectories ----------
def trajectory(current_of_mz, P2, alpha=0.1, t_end=4000.0):
    def rhs(t, m):
        x, y, z = m
        s = alpha * current_of_mz(z) / (1 + P2 * z)
        tx = -y * z - s * x * z
        ty = x * z - s * y * z
        tz = s * (x * x + y * y)
        n = 1 + alpha * alpha
        return ((tx + alpha * (y * tz - z * ty)) / n,
                (ty + alpha * (z * tx - x * tz)) / n,
                (tz + alpha * (x * ty - y * tx)) / n)

    def reversed_event(t, m):
        return m[2] - 0.9
    reversed_event.terminal = True
    tilt = np.radians(10)
    times = np.linspace(t_end - 20, t_end, 201)
    sol = solve_ivp(rhs, (0, t_end), [np.sin(tilt), 0, -np.cos(tilt)],
                    method="DOP853", rtol=1e-8, atol=1e-10,
                    t_eval=times, events=reversed_event)
    if len(sol.t_events[0]):
        return "reversed", None, None
    phase = np.unwrap(np.arctan2(sol.y[1], sol.y[0]))
    return "stays", sol.y[2, -1], np.polyfit(sol.t, phase, 1)[0]


P2 = 0.6
i_on, i_full = 1 - P2, 1 / (4 * P2)
i_mid = (i_on + i_full) / 2
state, mz, _ = trajectory(lambda z: 0.39, P2)
assert state == "stays" and mz < -0.9999
state, mz_stall, phase_rate = trajectory(lambda z: i_mid, P2)
u_stall, u_exit = cones(P2, i_mid)
assert state == "stays" and abs(mz_stall + u_stall) < 1e-3
assert abs(phase_rate + u_stall) < 1e-3
assert trajectory(lambda z: 0.43, P2)[0] == "reversed"
assert trajectory(lambda z: 0.61, 0.4)[0] == "reversed"
# constant voltage: current follows the conductance, onset at v = 1
assert trajectory(lambda z: 1.02 * (1 + P2 * z), P2)[0] == "reversed"


# ---------- test: thermal escape by stochastic vector simulation ----------
def simulated_escape(P2, i, delta, alpha, copies=2000, dt=0.04):
    rng = np.random.default_rng(7)
    m = np.zeros((3, copies))
    m[2] = -1.0
    amp = np.sqrt(alpha / delta / dt)

    def cross(a, b):
        return np.array([a[1] * b[2] - a[2] * b[1],
                         a[2] * b[0] - a[0] * b[2],
                         a[0] * b[1] - a[1] * b[0]])

    def rate(m, noise):
        field = noise.copy()
        field[2] += m[2]
        s = alpha * i / (1 + P2 * m[2])
        torque = -cross(m, field) - s * m[2] * m
        torque[2] += s
        return (torque + alpha * cross(m, torque)) / (1 + alpha**2)

    total, step = 0.0, 0
    while m.shape[1] and step < 40000:
        noise = amp * rng.standard_normal(m.shape)
        k1 = rate(m, noise)
        trial = m + dt * k1
        trial /= np.sqrt((trial**2).sum(axis=0))
        m = m + dt / 2 * (k1 + rate(trial, noise))
        m /= np.sqrt((m**2).sum(axis=0))
        step += 1
        gone = m[2] > 0
        if gone.any():
            total += gone.sum() * step * dt
            m = m[:, ~gone]
    assert m.shape[1] == 0
    return total / copies


mc = simulated_escape(0.75, 0.28, 20.0, 0.2)
theory = escape_time(0.75, 0.28, 20.0, 0.2)
# sampling error is about 2 percent for 2000 copies
assert abs(mc / theory - 1) < 0.10, (mc, theory)

# ---------- worked example: rough CoFeB/MgO regime ----------
diam, thick, Ms, Bk, alpha = 30e-9, 1.5e-9, 1.1e6, 0.40, 0.01
RA, T = 5e-12, 300.0
gamma = sc.physical_constants["electron gyromag. ratio"][0]
area = np.pi * diam**2 / 4
vol = area * thick
K1 = Ms * Bk / 2
delta = K1 * vol / (sc.k * T)
P = np.sqrt(P2)
I0 = 2 * sc.e * alpha * Ms * vol * Bk / (sc.hbar * P)
tmr = 2 * P2 / (1 - P2)
R_P = RA / area
R_90 = R_P * (1 + P2)
R_AP = R_90 / (1 - P2)
R_stall = R_90 / (1 - P2 * u_stall)
V_on = i_on * I0 * R_AP
unit = 1 / (gamma * Bk)
settle = unit / settling_rate(P2, i_mid, alpha)
t300 = escape_time(P2, i_mid, delta, alpha) * unit
delta_cold = delta * T / 4.2
t4 = escape_time(P2, i_mid, delta_cold, alpha) * unit

print(f"diameter {diam*1e9:.0f} nm, thickness {thick*1e9:.1f} nm")
print(f"Ms {Ms/1e3:.0f} kA/m, Bk {Bk:.2f} T, alpha {alpha}")
print(f"P^2 {P2:.2f}, P {P:.4f}, TMR {100*tmr:.0f} %")
print(f"RA (parallel) {RA*1e12:.1f} ohm um2, T {T:.0f} K")
print(f"K1 {K1/1e3:.0f} kJ/m3, K1 V/kT at 300 K {delta:.1f}")
print(f"current scale I0 {I0*1e6:.2f} uA")
print(f"reduced onset {i_on:.4f}, full {i_full:.4f}, mid {i_mid:.4f}")
print(f"onset current {i_on*I0*1e6:.3f} uA")
print(f"full-reversal current {i_full*I0*1e6:.3f} uA")
print(f"mid-window current {i_mid*I0*1e6:.3f} uA")
print(f"full/onset ratio {i_full/i_on:.4f}")
print(f"onset current density {i_on*I0/area/1e10:.3f} MA/cm2")
print(f"stall u_plus {u_stall:.4f}, unstable u_minus {u_exit:.4f}")
print(f"stall tilt from AP {np.degrees(np.arccos(u_stall)):.2f} deg")
print(f"unstable tilt from AP {np.degrees(np.arccos(u_exit)):.2f} deg")
print(f"vector simulation (alpha 0.1): stall mz {mz_stall:.4f}")
print(f"vector simulation: phase rate/(gamma Bk) {phase_rate:.4f}")
print(f"stall frequency {gamma*Bk*u_stall/(2*np.pi)/1e9:.2f} GHz")
print(f"settling time constant at stall {settle*1e9:.1f} ns")
print(f"R_P {R_P/1e3:.2f}, R_90 {R_90/1e3:.2f} kohm")
print(f"R_AP {R_AP/1e3:.2f}, R_stall {R_stall/1e3:.2f} kohm")
print(f"series resistance needed for stall > "
      f"{R_90/(2*P2-1)/1e3:.1f} kohm")
print("THERMAL ESCAPE")
print(f"test case: simulated {mc:.1f}, integral {theory:.1f} (reduced)")
print(f"mid-window barrier at 300 K {barrier(P2,i_mid,delta):.3f} kT")
print(f"mean time AP to 90 deg at 300 K {t300*1e9:.1f} ns")
print(f"mid-window barrier at 4.2 K "
      f"{barrier(P2,i_mid,delta_cold):.1f} kT")
print(f"mean time AP to 90 deg at 4.2 K {t4:.2g} s")
for q in (0.6, 0.7, 0.8):
    print(f"P^2 {q:.1f}: TMR {200*q/(1-q):.0f} %, full/onset "
          f"{1/(4*q*(1-q)):.3f}, onset barrier 300 K "
          f"{barrier(q,1-q,delta):.2f} kT")
print("OTHER NEGLECTED EFFECTS (rough inputs)")
V_half = 0.5
tmr_bias = tmr / (1 + (V_on / V_half)**2)
print(f"AP voltage at onset {V_on:.3f} V")
print(f"TMR at that bias, half-value {V_half} V: {100*tmr_bias:.0f} %")
print(f"P^2 implied by that TMR {tmr_bias/(2+tmr_bias):.3f}")
t_ox, R_th, A_ex = 1e-9, 1e6, 15e-12
print(f"field in {t_ox*1e9:.0f} nm MgO {V_on/t_ox/1e8:.2f} MV/cm")
print(f"heating at {R_th:.0e} K/W: {V_on*i_on*I0*R_th:.2f} K")
print(f"critical P^2, kappa 0.1: {critical_P2(0.1,0):.3f}")
print(f"critical P^2, axial field 0.05 Bk: {critical_P2(0,0.05):.3f}")
print(f"exchange stiffness used {A_ex*1e12:.0f} pJ/m")
print(f"domain-wall width {np.pi*np.sqrt(A_ex/K1)*1e9:.1f} nm")
k_edge = 1.8412 / (diam / 2)
print(f"exchange field of first non-uniform mode "
      f"{2*A_ex*k_edge**2/Ms:.2f} T")
print("PASS")
```

Printed output:

```
diameter 30 nm, thickness 1.5 nm
Ms 1100 kA/m, Bk 0.40 T, alpha 0.01
P^2 0.60, P 0.7746, TMR 300 %
RA (parallel) 5.0 ohm um2, T 300 K
K1 220 kJ/m3, K1 V/kT at 300 K 56.3
current scale I0 18.30 uA
reduced onset 0.4000, full 0.4167, mid 0.4083
onset current 7.320 uA
full-reversal current 7.625 uA
mid-window current 7.473 uA
full/onset ratio 1.0417
onset current density 1.036 MA/cm2
stall u_plus 0.9512, unstable u_minus 0.7155
stall tilt from AP 17.98 deg
unstable tilt from AP 44.32 deg
vector simulation (alpha 0.1): stall mz -0.9512
vector simulation: phase rate/(gamma Bk) -0.9512
stall frequency 10.66 GHz
settling time constant at stall 45.3 ns
R_P 7.07, R_90 11.32 kohm
R_AP 28.29, R_stall 26.36 kohm
series resistance needed for stall > 56.6 kohm
THERMAL ESCAPE
test case: simulated 231.7, integral 231.3 (reduced)
mid-window barrier at 300 K 0.296 kT
mean time AP to 90 deg at 300 K 53.5 ns
mid-window barrier at 4.2 K 21.2 kT
mean time AP to 90 deg at 4.2 K 1e+02 s
P^2 0.6: TMR 300 %, full/onset 1.042, onset barrier 300 K 0.84 kT
P^2 0.7: TMR 467 %, full/onset 1.190, onset barrier 300 K 5.07 kT
P^2 0.8: TMR 800 %, full/onset 1.563, onset barrier 300 K 13.76 kT
OTHER NEGLECTED EFFECTS (rough inputs)
AP voltage at onset 0.207 V
TMR at that bias, half-value 0.5 V: 256 %
P^2 implied by that TMR 0.561
field in 1 nm MgO 2.07 MV/cm
heating at 1e+06 K/W: 1.52 K
critical P^2, kappa 0.1: 0.444
critical P^2, axial field 0.05 Bk: 0.513
exchange stiffness used 15 pJ/m
domain-wall width 25.9 nm
exchange field of first non-uniform mode 0.41 T
PASS
```
